\section*{Staggered Solution of Coupled Current, Heat and Atomic Transport in Solder}

\section{A balanced iterate that is 16 K wrong}

A model solder joint carries 0.8 A. After one pass through its current, heat and atomic equations, the heat reaching the board equals the electrical heat supplied to the equations to within $10^{-12}$ mW. Yet the hot end is at 417.3 K, while the fully coupled solution has 433.1 K. The balance closes because it uses the heat sources of the previous iterate. With sources evaluated at the new temperature, the same iterate misses balance by 10.1 mW.

The error matters for atomic transport. With a diffusion barrier of 0.60 eV, the hot-end diffusivity is too small by the factor
\[
\exp\!\left[-\frac{0.60\ \mathrm{eV}}{k_B}\left(\frac1{417.3\,\mathrm K}-\frac1{433.1\,\mathrm K}\right)\right]\approx0.54 .
\]

\section{Equations and signs}

The joint occupies $0<x<L$ and has cross-section $A$. A supply trace heats the end $x=0$; the board cools the end $x=L$. Positive current density $j=I/A$ flows from hot to cold. The potential $\phi$, temperature $T$ and mole fraction $c$ of the second component obey
\begin{align}
\phi'&=-j\rho,\qquad \rho=\rho_0[1+\alpha(T-T_r)]+\rho_c c,\label{phi}\\
(kT')'+j^2\rho&=0,\qquad k=L_0T/\rho,\quad L_0=\frac{\pi^2k_B^2}{3e^2},\label{heat}\\
\partial_tc&=-J'.\label{mass}
\end{align}
The thermal conductivity follows the Wiedemann--Franz law. Current and heat are quasi-steady: the diffusion time, $L^2$ divided by the diffusivity, is about 0.40 ms for heat and 38 h for atoms. The composition of a closed joint settles sooner than this: for weak driving and nearly uniform $D$ its slowest variation decays as $\exp(-\pi^2Dt/L^2)$, with a time constant of about 4 h. A slow board would need its own heat capacity in the model.

For an ideal single-phase solution with equal atomic volumes, the exchange potential is $k_BT\ln[c/(1-c)]$, and its gradient at fixed $T$ is $k_BTc'/[c(1-c)]$. The electric force is $Z^*eE$, with $E=-\phi'$, and the thermal force is $-Q^*T'/T$. With mobility $Dc(1-c)/(k_BT)$,
\begin{equation}
J=-D\left\{c'-c(1-c)\left[\frac{Z^*eE}{k_BT}+\frac{Q^*}{k_B}\left(\frac1T\right)'\right]\right\},
\label{flux}
\end{equation}
because $(1/T)'=-T'/T^2$. Here $D=D_0\exp(-E_a/k_BT)$, and $Z^*$ and $Q^*$ describe the exchange of the two components. Positive $Q^*$ drives the second component to the cold end. Negative $Z^*$ drives it against the current. Both ends are closed, $J=0$.

All trace heat enters the joint and leaves through the board resistance $R_b$:
\begin{equation}
q(0)=\frac{P_t(T_0)}A,\quad P_t=I^2R_t[1+\alpha(T_0-T_r)],\quad
q(L)=\frac{T_L-T_a}{R_bA},
\label{bc}
\end{equation}
where $q=-kT'$ and $T_a$ is the ambient temperature.

\section{Conservative discretisation}

Use nodes $i=0,\ldots,N$ with spacing $h=L/N$ and control volumes $v_i=h$, halved at the ends. Edge $e$ joins $i$ to $i+1$; $T_e$ and $c_e$ are arithmetic means, and $\rho_e=\rho(T_e,c_e)$. The voltage drop and heat flux on the edge are
\begin{equation}
u_e=\phi_i-\phi_{i+1}=jh\rho_e,\qquad
H_e=\frac{L_0T_e}{h\rho_e}(T_i-T_{i+1}).
\end{equation}
Half of the Joule heat $ju_e$ goes to each neighbouring node. An interior node satisfies
\begin{equation}
H_{i-1/2}-H_{i+1/2}+\tfrac j2(u_{i-1/2}+u_{i+1/2})=0.
\label{node}
\end{equation}
When all nodes are added, including the ends, each $H_e$ appears once with each sign. What remains is $P_t+IV=(T_L-T_a)/R_b$, where $V=\sum_eu_e$.

Integrating the force over an edge gives
\begin{equation}
F_e=\frac{Z^*eu_e}{k_BT_e}+\frac{Q^*}{k_B}\left(\frac1{T_{i+1}}-\frac1{T_i}\right).
\end{equation}
The discrete flux is $J_e=-(D_e/h)[c_{i+1}-c_i-c_e(1-c_e)F_e]$. To make the atomic solve linear, take $1-c_e$ from the old iterate and set $\beta_e=(1-c_e^{\rm old})F_e/2$. Since $c_e=(c_i+c_{i+1})/2$,
\begin{equation}
J_e=\frac{D_e}{h}\left[(1+\beta_e)c_i-(1-\beta_e)c_{i+1}\right].
\label{linearflux}
\end{equation}
Backward Euler gives $v_i(c_i-c_i^n)/\Delta t+J_{i+1/2}-J_{i-1/2}=0$. Summation conserves $\sum_iv_ic_i$.

If $|\beta_e|<1$, the matrix has non-positive off-diagonal entries and column sums $v_i/\Delta t>0$. Its inverse is then non-negative, so $c$ cannot become negative. This does not prove $c\le1$ for an intermediate iterate. In the example $\sum_eF_e$ is about $-0.32$ over 40 edges, so a typical $|\beta_e|$ is below 0.01.

\section{The sweep and its cost}

\begin{verbatim}
for each time step:
    c_old = composition at start of step
    T, c  = latest values
    repeat:
        phi    <- sum j*h*rho(T,c) from the cold end
        T_new  <- linear heat solve with k(T,c),
                  old Joule heat and old trace heat
        c_new  <- linear atomic solve with phi, T_new,
                  old factor (1-c), and c_old
        change <- max(|T_new-T|/100 K, |c_new-c|)
        T, c   <- T_new, c_new
    until change < 1e-10
    recompute phi and the updated energy balance
    accept the step
\end{verbatim}

The potential is a cumulative sum and the other two solves are tridiagonal, so a sweep costs $O(N)$ operations and storage. Keep $c_{\rm old}$ fixed inside the loop; replacing it at every sweep would advance time repeatedly.

The comparison solution treats all $3(N+1)$ unknowns together by Newton's method. Each Jacobian column follows from a complex step, $\partial r/\partial x\simeq\operatorname{Im}r(x+i\epsilon)/\epsilon$, which has no subtraction error. A dense factorisation costs $O(N^3)$. Ordering the unknowns by node gives a block-tridiagonal matrix, which can be factorised in $O(N)$ operations. The whole Newton step is $O(N)$ only if the Jacobian is also built economically. Each residual involves only neighbouring nodes, so one kind of unknown can be perturbed at every third node together; nine residual evaluations then replace $3(N+1)$.

\section{Contraction and the useful energy balance}

Write one sweep as $S(y_{\rm new},y_{\rm old})=0$, with $y=(T,c)$ and $\phi$ eliminated. Let $P_S$ and $N_S$ be the derivatives of $S$ with respect to its first and second arguments. Near the coupled solution,
\begin{equation}
P_Se_{\rm new}+N_Se_{\rm old}=0
\quad\Rightarrow\quad e_{\rm new}=Ge_{\rm old},\quad G=-P_S^{-1}N_S.
\end{equation}
Local convergence requires the spectral radius of $G$ to be below one. The coupled Jacobian is $P_S+N_S=P_S(I-G)$. An eigenvalue of $G$ equal to one therefore makes the coupled problem singular too.

The main loop runs through the trace. An old error $\delta T_0$ changes the trace heat by $\alpha R_tI^2\delta T_0$. This heat crosses the joint resistance $R_J=\int_0^Ldx/(kA)$ and then the board, so with $k$ frozen
\begin{equation}
\delta T_0^{\rm new}=g\,\delta T_0^{\rm old},\qquad
g=\alpha R_tI^2(R_b+R_J).
\label{gain}
\end{equation}
For $\alpha=0.004\ \mathrm{K^{-1}}$, $R_t=60$ m$\Omega$, $R_b=1000$ K/W and $R_J=298.5$ K/W,
\[
g=0.004\times0.060\times0.8^2\times1298.5=0.199.
\]
The linearised sweep has spectral radius 0.1972, and the observed ratio of successive temperature changes is also 0.1972.

Two smaller effects explain the difference from $g$. To leading order the slow error has the shape made by heat injected at the hot end, so its mean divided by its hot-end value is close to $(R_b+R_J/2)/(R_b+R_J)=0.885$.
\begin{itemize}
\item The conductivity changes by $d\ln k/dT=1/T-\alpha\rho_0/\rho\approx3.8\times10^{-4}\ \mathrm{K^{-1}}$. Multiplied by the 18.2 K drop and by 0.885, this contributes $-0.006$.
\item The joint's own Joule heat rises by $I^2\alpha\rho_0L/A=3.9\times10^{-6}$ W/K. Uniformly generated heat sees $R_b+R_J/2=1149$ K/W, so the contribution is $3.9\times10^{-6}\times1149\times0.885=+0.004$.
\end{itemize}
Their sum, $-0.002$, brings $g$ to the computed radius.

The same loop amplifies a change of ambient temperature. From $\delta T_0=\delta T_a+g\,\delta T_0$, the response is $1/(1-g)=1.249$; the coupled equations give 1.245.

Summing the linear heat equations of a sweep gives
\begin{equation}
P_t(T_0^{\rm old})+IV^{\rm old}=\frac{T_L^{\rm new}-T_a}{R_b}.
\end{equation}
This holds for any old state, and so tests the linear solver and the bookkeeping, not convergence. The useful defect is
\begin{equation}
\delta P=P_t(T_0^{\rm new})+IV^{\rm new}-\frac{T_L^{\rm new}-T_a}{R_b}.
\end{equation}
In the first sweep $T_0$ rises by 64.26 K from ambient. The trace part of $\delta P$ is $0.1536\ \mathrm{mW/K}\times64.26\ \mathrm K=9.87$ mW; the remaining 0.22 mW is the changed Joule heat of the joint.

The next temperature change is approximately $(R_b+R_J)\delta P$, and later changes form a geometric series with ratio $g$. The remaining error is therefore
\begin{equation}
T_0^*-T_0\approx\frac{(R_b+R_J)\,\delta P}{1-g},
\label{estimate}
\end{equation}
where $T_0^*$ is the coupled value. After sweep 3, $1298.5\times0.3935\times10^{-3}/0.8006=0.638$ K, against an actual error of 0.615 K. The estimate is 4\% high mainly because $\delta P$ does not see the lagged conductivity.

The stopping rule requires a temperature change below $10^{-8}$ K. Starting from 64 K with ratio 0.197, this takes $1+\ln(6.4\times10^9)/|\ln0.197|\approx15$ sweeps, as found. The result then differs from the fully coupled one by $2\times10^{-9}$ K and $6\times10^{-13}$ in $c$. The updated balance reads 61.89 mW in and 61.89 mW out.

Even the updated balance is not sufficient by itself: it contains composition only through $V$, so an error in $c$ that leaves $V$ unchanged passes unseen. The changes of both $T$ and $c$ must be monitored.

\section{A steady solution without a grid}

Agreement between two solvers of the same discrete equations does not test the discretisation. The steady problem offers a separate route. From (\ref{phi}), $d/dx=-j\rho\,d/d\phi$, so
\begin{align}
kT'&=\frac{L_0T}{\rho}(-j\rho)\frac{dT}{d\phi}
=-j\frac{d}{d\phi}\left(\frac{L_0T^2}{2}\right),\\
(kT')'&=j^2\rho\frac{d^2}{d\phi^2}\left(\frac{L_0T^2}{2}\right).
\end{align}
Equation (\ref{heat}) makes the last second derivative equal to $-1$. Two integrations give
\begin{equation}
L_0T^2+(\phi-\phi_m)^2=L_0T_m^2 .
\label{arc}
\end{equation}
The constants $\phi_m$ and $T_m$ locate the top of the arc, which may lie outside the joint. Composition affects where a point lies in $x$, but not the form of the arc.

The discrete equations preserve this arc. Because $h\rho_e=u_e/j$,
\begin{equation}
H_e=\frac{jL_0(T_i^2-T_{i+1}^2)}{2u_e}=-j(\phi_e-\phi_m),
\quad \phi_e=\frac{\phi_i+\phi_{i+1}}2,
\end{equation}
where (\ref{arc}) was used at both nodes. Then $H_{i-1/2}-H_{i+1/2}=-j(\phi_{i-1}-\phi_{i+1})/2=-j(u_{i-1/2}+u_{i+1/2})/2$, which is (\ref{node}).

For composition, set $J=0$ in (\ref{flux}) and divide by $c(1-c)$:
\begin{equation}
d\ln\frac{c}{1-c}=-\frac{Z^*e}{k_B}\frac{d\phi}{T}+\frac{Q^*}{k_B}d\left(\frac1T\right).
\end{equation}
Put $T=T_m\cos\theta$ and $\phi-\phi_m=\sqrt{L_0}\,T_m\sin\theta$. Then $d\phi/T=\sqrt{L_0}\,d\theta$, and $e\sqrt{L_0}/k_B=\pi/\sqrt3$, so
\begin{equation}
\ln\frac{c}{1-c}=C+\frac{Q^*}{k_BT}-Z^*\frac{\pi}{\sqrt3}\theta .
\label{logit}
\end{equation}
The flux $q=-j(\phi-\phi_m)$ fixes $\phi_m$ from the trace heat. Three unknowns remain: $T_0$, $V$ and $C$. They follow from the board condition, the length $L=\int d\phi/(j\rho)$ taken from the cold-end to the hot-end potential, and the solute content $\int c\,d\phi/(j\rho)=c_{\rm start}L$.

With 40 cells the end compositions differ from this solution by at most about $7\times10^{-7}$. Doubling the cells from 20 to 40 reduces the error by a factor of 4.00, as expected of a second-order method.

\section{Reading the composition}

The example takes $Z^*=-10$, $Q^*=0.30$ eV and initial $c=0.10$. The steady end temperatures are 433.1 and 414.9 K, and the joint voltage is 2.474 mV. From hot to cold end, the thermal part of (\ref{logit}) is
\[
\frac{0.30\ \mathrm{eV}}{k_B}\left(\frac1{414.9\,\mathrm K}-\frac1{433.1\,\mathrm K}\right)=0.352.
\]
At the mean temperature of 424 K, $\Delta\theta\approx-V/(\sqrt{L_0}\,T)=-2.474/66.3=-0.0373$. The electric part is $10(\pi/\sqrt3)(-0.0373)=-0.677$.

The two effects oppose each other, and electromigration wins: $c=0.116$ at the hot end and 0.086 at the cold end. Reversing the current at the same magnitude leaves the trace heating, which is even in $I$, unchanged but reverses the electric force. Both effects then drive the component to the cold end, giving 0.062 hot and 0.155 cold. Half the sum of the two logit spans, $(-0.325+1.030)/2=0.353$, recovers thermomigration; half their difference, $-0.677$, recovers electromigration. Two joints of opposite current can thus separate the effects if their thermal conditions match. Peltier heat, neglected here, changes sign with the current and so slightly upsets this match even in otherwise identical joints.

\section{Time steps without inner iteration}

With one sweep per time step, lagged coefficients add an error proportional to $\Delta t(y^{n+1}-y^n)$ in each step. For a smooth evolution these errors sum to $O(\Delta t)$. Starting from a converged temperature at uniform composition, the errors in $c$ after 5 h are $3.2\times10^{-6}$ with 20 steps and $1.6\times10^{-6}$ with 40, relative to iterated marches with the same steps. The ratio is 1.995.

Here backward Euler itself matters more: the iterated hot-end composition changes from 0.11240 to 0.11246 between the two step sizes, about 40 times the one-sweep error of the finer march. The hot-end temperature hardly lags, because redistribution at fixed solute content barely changes the total resistance: it moves by less than 0.01 K between uniform and steady composition. The local resistivity and the factor $1-c$ are lagged too, but they change little in one step. A one-sweep march started at ambient would instead begin with the 16 K error.

\section{Failure modes}

\textbf{Thermal runaway.} Consider temperatures at which the linear trace resistance is positive. Heat then flows toward the board, so $T_0\ge T_L\ge T_a+R_bP_t(T_0)$. With $g_b=\alpha R_tI^2R_b$,
\begin{equation}
(1-g_b)T_0\ge T_a+R_bI^2R_t(1-\alpha T_r).
\end{equation}
If $g_b>1$ and the right side is positive, no steady state exists. At 2.2 A, $g_b=1.162$ and the right side is $353+290(1-1.172)=303$ K. The sweep changes grow by a factor of 1.48, so the iteration correctly refuses to converge. Holding $R_J$ at 298.5 K/W puts the limit $g=1$ near $0.8/\sqrt{0.199}=1.8$ A. A melting temperature of roughly 490 K intervenes first, just below 1 A by the same lumped estimate.

\textbf{Relaxation.} Replacing the update by $y+\omega(y_{\rm new}-y)$ changes an eigenvalue $\lambda$ of $G$ into $1-\omega(1-\lambda)$. For $\lambda=-\gamma<0$, convergence needs $0<\omega<2/(1+\gamma)$, so damping can cure an alternating divergence. For real $\lambda>1$ the new factor exceeds one for every positive $\omega$, and damping cannot cure runaway.

\section{Relation to real joints}

The parameters lie in the rough regime of a flip-chip solder bump under accelerated test: 100 $\mu$m in length and diameter, about $10^4$ A/cm$^2$, and a temperature near 150 $^\circ$C. The gradient, 18.2 K over 100 $\mu$m or about 1800 K/cm, is on the high side because all trace heat passes through one joint. If half bypassed it at the same mean temperature, the temperature drop and the thermal part of the composition span would roughly halve.

Real solders often contain several phases and form interfacial compounds, which breaks the ideal-solution assumption. Within one phase, a repulsive regular-solution interaction $W=10$ meV multiplies the diffusion term by $1-2Wc(1-c)/(k_BT)=0.951$, raising the steady span by about 5\%, and an attractive one of the same size lowers it by about as much; phase separation would need a different model. An exchange of equal-sized atoms builds no stress, but a net drift of atoms does. For a drift with an effective charge number of the same size, $|Z^*|=10$, and an atomic volume $\Omega=2.7\times10^{-29}$ m$^3$, the balancing stress difference is $|Z^*|eV/\Omega\approx150$ MPa. This is above the rough flow strength of soft solders, so creep and stress belong in a lifetime model.

Other omissions have modest effects on the temperature. For an assumed Seebeck difference of 3 $\mu$V/K, Peltier heat is 1.7\% of the trace heat. Side loss to an underfill of 0.5 W/(m K) held at the cold-end temperature at five joint radii from the axis is 3\%. Suppose the current is squeezed into a tenth of the area over the tenth of the length next to the trace, while the trace heat still enters over the full area. That region then produces as much Joule heat as the whole uniform joint, an addition of $0.9IV=1.8$ mW. Its own heat causes a temperature variation of only about 0.3 K inside it, but the added heat must also cross the joint and the board. With the trace feedback, the hot end rises by about $1298.5\times1.8\times10^{-3}/0.8006\approx3$ K. Crowding also raises the local electric force tenfold, which the uniform cross-section used here does not represent. The numerical output lists the remaining inputs and the sweep history.

\section*{Table of computed values}
\begin{verbatim}
Length, diameter: 100, 100 um
Current: 0.80 A; density: 10186 A/cm2
Trace: 60 mohm; board: 1000 K/W
Ambient, reference T: 353, 293 K
alpha: 0.004 1/K; start c: 0.10
rho0, rho_c: 12, 60 uohm cm
D0: 0.010 cm2/s; barrier: 0.60 eV
Z*: -10; Q*: 0.30 eV; cells: 40
Long step: 833.3 h
Sweep | hot T (K) | error (K) | new defect (mW) | old defect (mW)
1 | 417.2587 | 15.81727 | 10.092420 | -8.7e-13
2 | 429.9556 | 3.12030 | 1.994496 | -2.1e-12
3 | 432.4605 | 0.61539 | 0.393525 | -2.7e-11
4 | 432.9546 | 0.12136 | 0.077613 | 1.8e-11
5 | 433.0520 | 0.02393 | 0.015306 | -6.3e-12
6 | 433.0712 | 0.00472 | 0.003019 | 3.0e-11
Error estimate after sweep 3: 0.63829 K
Sweeps to tolerance: 15
Gap to coupled solution: 2.2e-09 K, 6.3e-13 in c
Power in, out: 61.89458, 61.89458 mW
Joint thermal resistance: 298.5 K/W
Gain g: 0.1994; spectral radius: 0.1972
Observed contraction: 0.1972
dT_hot/dT_ambient: 1.2454; 1/(1-g): 1.2491
Steady hot, cold T: 433.076, 414.895 K
Grid-free hot, cold T: 433.076, 414.895 K
Joint voltage: 2.4736 mV
Steady c hot, cold: 0.11576, 0.08644
Grid-free c hot, cold: 0.11577, 0.08644
Reversed current c hot, cold: 0.06158, 0.15529
Logit span forward, reversed: -0.3247, 1.0302
Thermal, electric parts: 0.3523, -0.6770
Grid error in c: 7.15e-07; ratio: 4.000
Hot T at uniform c: 433.081 K
Hot c at 5 h, 20 and 40 steps: 0.112396, 0.112464
Transient gap to coupled c: 3.0e-13
One-sweep error in c, 20 and 40 steps: 3.18e-06, 1.60e-06; ratio: 1.995
At 2.2 A: board gain 1.162, sweep growth 1.482
Neglected Peltier heat / trace heat: 1.73 %
Neglected side loss / trace heat: 2.95 %
Stress opposing electromigration: 147 MPa
Hot spot for tenfold crowding: 0.30 K
Mixing factor for 10 meV interaction: 0.951
Heat carried by atoms / trace heat: 5.0e-09
Heat time: 0.40 ms; atom time: 37.7 h
Margin to rough melting at 490 K: 57 K
\end{verbatim}
